# Charge States and Formation Energy of Compensating Defects under Illumination

A semiconductor film doped with donors is annealed while it exchanges atoms with its surroundings. The electrons supplied by the donors lower the energy of native acceptors, which form and take those electrons away. If light above the gap shines on the film during the anneal, it adds holes. The holes discharge the acceptors, and a discharged acceptor can leave the crystal. Light may therefore raise the effective formation energy of the compensating defect. Whether it does so depends on the capture coefficients, on the recombination that limits the hole density, and on the charge state in which the defect enters and leaves.

## Model and theorem

The algebra uses atomic units, $\hbar=m_e=e=1$, with $k$ Boltzmann's constant. Energies are measured from the valence edge, and $E_c$ is the conduction edge. A dilute acceptor has states $D^0$ and $D^-$ with densities $N_0$ and $N_-$. The following is assumed.

1. The bands are flat and non-degenerate. Electrons and holes are each thermalized at the lattice temperature $T$, with quasi-Fermi levels $E_{Fn}$ and $E_{Fp}$.
2. The charge state changes by capture and thermal emission of single carriers. The capture coefficients are $c_n$ for an electron captured by $D^0$ and $c_p$ for a hole captured by $D^-$.
3. Atoms are exchanged with the reservoirs through $D^0$ alone. Light changes neither the reservoirs nor the thermal rates of this exchange.

In equilibrium with Fermi level $E_F$,
$$N_-/N_0=e^{(E_F-\varepsilon)/kT}. \tag{1}$$
This defines the defect level $\varepsilon$; degeneracies and entropy differences are contained in it. Let $n_1$ and $p_1$ be the electron and hole densities that the bands would have if the Fermi level lay at $\varepsilon$.

**Theorem.** In the steady state with densities $n$ and $p$,
$$r\equiv\frac{N_-}{N_0}=\frac{c_n n+c_p p_1}{c_p p+c_n n_1},\qquad N_0=N_0^*\equiv S e^{-E_0/kT}, \tag{2}$$
where $S$ is the site density and $E_0$ the formation energy of $D^0$. The effective formation energy, defined from the total $N=N_0+N_-$ by $E_{\rm eff}=-kT\ln(N/S)$, changes under light by
$$\Delta E=kT\ln\frac{1+r_d}{1+r}, \tag{3}$$
where $r_d$ is the dark value of $r$.

## Lemma 1: emission from capture

For a parabolic band of mass $m$, the electron density is
$$n=\frac{2}{(2\pi)^3}\int_0^\infty 4\pi q^2\,e^{-(E_c+q^2/2m-E_{Fn})/kT}\,dq .$$
Since $\int_0^\infty q^2e^{-q^2/2mkT}dq=\tfrac{\sqrt\pi}{4}(2mkT)^{3/2}$,
$$n=N_c e^{-(E_c-E_{Fn})/kT},\qquad N_c=2\left(\frac{mkT}{2\pi}\right)^{3/2}.$$
Likewise $p=N_v e^{-E_{Fp}/kT}$. Setting both quasi-Fermi levels to $\varepsilon$ gives
$$n_1=N_ce^{-(E_c-\varepsilon)/kT},\quad p_1=N_ve^{-\varepsilon/kT},\quad n_1p_1=N_cN_ve^{-E_c/kT}=n_i^2 .$$

Let $w(E)$ be the rate at which $D^0$ captures an electron from an occupied band state of energy $E$. In equilibrium each such process is balanced by its reverse, so the emission rate $e(E)$ into that state obeys
$$N_-e(E)=N_0\,w(E)\,e^{-(E-E_F)/kT}.$$
Inserting (1) removes the Fermi level:
$$e(E)=w(E)\,e^{-(E-\varepsilon)/kT}.$$
Thus emission into each state equals the capture rate that the band would supply if its Fermi level were $\varepsilon$. Summed over states, capture at density $n$ has the rate $c_nn$, because $c_n$ is the thermal average of $w$ over the band, normalized to unit density. Emission therefore has the rate $c_nn_1$. The same argument for holes gives the emission rate $c_pp_1$. These rates are properties of the defect and the lattice, so they remain valid when light separates the quasi-Fermi levels.

## Proof of the theorem

$D^0$ becomes $D^-$ by capturing an electron or emitting a hole. The reverse change takes hole capture or electron emission. The rates per defect are
$$A=c_nn+c_pp_1,\qquad B=c_pp+c_nn_1 .$$
If $k_0$ is the rate at which a neutral defect is annihilated at the sinks, the creation rate must be $k_0N_0^*$ to give the correct equilibrium. Hence
$$\dot N_0=k_0(N_0^*-N_0)-AN_0+BN_-,\qquad \dot N_-=AN_0-BN_- .$$
In the steady state the second equation gives $N_-/N_0=A/B$. The sum of the two gives $k_0(N_0^*-N_0)=0$. These are the two parts of (2), and no separation between atomic and electronic rates was needed. The total is $N=N_0^*(1+r)$. Since $N_0^*$ is the same in the dark and in light, subtracting the two values of $-kT\ln(N/S)$ gives (3). $\square$

In the dark $np=n_i^2=n_1p_1$. With $p_1=np/n_1$ and $n_1=np/p_1$, the numerator of $r$ is $(n/n_1)(c_nn_1+c_pp)$, so $r_d=n/n_1$, in agreement with (1).

**Several charge states.** If the acceptor can take further electrons one at a time, consider a cut between two adjacent charge states. In the steady state the populations on either side are constant. With atomic exchange only at $D^0$, the net flow across the cut vanishes. Each link then has its own ratio $r_j$ of the form (2), and $N=N_0^*(1+r_1+r_1r_2+\dots)$.

## Lemma 2: the defect has its own Fermi level

Define $E_{FD}=\varepsilon+kT\ln r$. Then
$$E_{Fp}\le E_{FD}\le E_{Fn}\quad\text{whenever}\quad np\ge n_i^2. \tag{4}$$

*Proof.* Put $a=c_nn_1$, $b=c_pp_1$, $x=n/n_1=e^{(E_{Fn}-\varepsilon)/kT}$ and $y=p_1/p=e^{(E_{Fp}-\varepsilon)/kT}$. Then $x/y=np/n_i^2\ge1$, and (2) reads $r=(ax+b)/(a+b/y)$. Subtraction gives
$$r-y=\frac{ax+b-ay-b}{a+b/y}=\frac{a(x-y)}{a+b/y}\ge0,$$
$$x-r=\frac{ax+bx/y-ax-b}{a+b/y}=\frac{b(x/y-1)}{a+b/y}\ge0 .\qquad\square$$

The density of charged defects is $N_-=N_0^*r=S\exp[-(E_0+\varepsilon-E_{FD})/kT]$. The usual formation energy of $D^-$ thus keeps its form, with $E_{FD}$ in place of $E_F$. Neither carrier quasi-Fermi level may be inserted in general. If exchange with the conduction band dominates ($a\gg b/y$ and $ax\gg b$), $E_{FD}$ approaches $E_{Fn}$. If exchange with the valence band dominates, it approaches $E_{Fp}$.

## Lemma 3: when light raises the formation energy

Let light add equal densities $\delta>0$ of electrons and holes to a fixed dark background with rates $A$ and $B$. Then
$$\frac{A+c_n\delta}{B+c_p\delta}-\frac AB=\frac{\delta\,(c_nB-c_pA)}{B(B+c_p\delta)} .$$
The right side is negative when $A/B>c_n/c_p$. Hence
$$\Delta E>0\quad\Longleftrightarrow\quad r_d>\frac{c_n}{c_p}. \tag{5}$$

In a neutral film with fixed doping, the added densities differ by the change in $N_-$, but the criterion still holds. Suppose that $r_d>c_n/c_p$ and that $r$ did not fall. Then $N_-$ would not fall either, and no more electrons than holes would be added. By the formula above, $r$ would then be smaller than $r_d$, a contradiction. The opposite case is excluded in the same way.

Equal added densities drive the charge ratio towards $c_n/c_p$. An acceptor that is almost fully charged in n-type material normally meets (5), unless $c_n$ greatly exceeds $c_p$. In strongly p-type material $r_d$ can be smaller than $c_n/c_p$; light then charges the acceptor and lowers its effective formation energy. The formal limit $\delta\to\infty$ of the rise is $kT\ln[(1+r_d)/(1+c_n/c_p)]$.

For a compensating donor in p-type material, with states $D^0$ and $D^+$, the roles of the carriers are exchanged:
$$\frac{N_+}{N_0}=\frac{c_pp+c_nn_1}{c_nn+c_pp_1},$$
where $c_p$ now belongs to hole capture by $D^0$ and $c_n$ to electron capture by $D^+$. The condition for a rise is that the dark value of this ratio exceeds $c_p/c_n$.

When $r$ and $r_d$ are both large and $n$ is held at its dark value, the numerator $A$ cancels from (3):
$$\Delta E\simeq kT\ln\frac{c_pp+c_nn_1}{c_pp_0+c_nn_1}, \tag{6}$$
with $p_0$ the dark hole density. The rise then comes from the minority carriers.

## How many holes does the light provide?

Let donors of density $N_D$ be fully ionized, and let light generate pairs at the rate $G$ per volume. Neutrality and carrier balance require
$$n+N_-=N_D+p, \tag{7}$$
$$G=c_nN_0^*(n-n_1r)+K(np-n_i^2). \tag{8}$$
The first term in (8) is the net electron capture, $c_nnN_0-c_nn_1N_-$. The second describes all other recombination, with $K=1/(\tau N_D)$, so that $\tau$ is the background hole lifetime when $n=N_D$.

Because $N_0$ is pinned by the reservoirs, recombination through the defect cannot exceed $c_nnN_0^*$. This sets a threshold. For weak light, neglect the background term in (8) and the hole density in (7). Equation (8) gives $n_1r=n-G/(c_nN_0^*)$. Multiplying by $N_0^*/n_1$ and using $n=N_D-N_-$,
$$N_-\left(1+\frac{N_0^*}{n_1}\right)=\frac{N_0^*}{n_1}\left(N_D-\frac{G}{c_nN_0^*}\right).$$
At $G=0$ this is the dark density. Dividing by it,
$$\frac{N_-}{N_{-,d}}=1-\frac{G}{G^*},\qquad G^*=c_nN_0^*N_D, \tag{9}$$
so $\Delta E\simeq-kT\ln(1-G/G^*)$ as long as charged defects dominate the total. Near $G^*$ the neglected background takes over. Well above it, as long as $p\ll N_D$, one has $n\simeq N_D$, and the hole density grows as $p\simeq(G-G^*)\tau$.

## Worked example

The host is an n-type film in the regime of GaAs at 800 K. The rough host values are a gap of 1.2 eV and masses 0.067 and 0.5 for electrons and holes. The acceptor is a model, not an identified defect: $\varepsilon=0.5$ eV, $E_0=1.35$ eV, $S=2.2\times10^{22}$ cm$^{-3}$, $c_n=10^{-9}$ and $c_p=10^{-7}$ cm$^3$/s. Further, $N_D=5\times10^{17}$ cm$^{-3}$, $\tau=10$ ns and $G=10^{23}$ cm$^{-3}$ s$^{-1}$.

With $kT=0.0689$ eV, Lemma 1 gives $N_c=1.90\times10^{18}$, $N_v=3.86\times10^{19}$, $n_1=7.38\times10^{13}$ and $p_1=2.74\times10^{16}$ cm$^{-3}$. The neutral density is $N_0^*=6.88\times10^{13}$ cm$^{-3}$.

**Dark.** Here $N_-=N_0^*n/n_1$, and holes are negligible in (7). Thus
$$n=\frac{5\times10^{17}}{1+0.933}=2.59\times10^{17}\ \text{cm}^{-3},\qquad r_d=\frac{n}{n_1}=3506 .$$
The defect total is $2.41\times10^{17}$ cm$^{-3}$, so nearly half of the donors are compensated, and $E_{\rm eff}=0.787$ eV.

**Light.** Equations (2), (7) and (8), solved by a bracketed root search for $p$, give $n=4.97\times10^{17}$ and $p=6.68\times10^{14}$ cm$^{-3}$. The ratio follows from
$$r=\frac{4.97\times10^{8}+2.74\times10^{9}}{6.68\times10^{7}+7.4\times10^{4}}=48.4 ,$$
with all rates in s$^{-1}$. The total falls to $3.40\times10^{15}$ cm$^{-3}$, or $3.40\times10^{-9}$ Å$^{-3}$, and
$$\Delta E=0.0689\,\ln\frac{2.41\times10^{17}}{3.40\times10^{15}}\simeq0.29\ \text{eV}.$$

The quasi-Fermi levels are 1.108 eV for electrons and 0.756 eV for holes. The defect level $E_{FD}=0.767$ eV lies just above the latter, because hole emission supplies most of the numerator of $r$ and hole capture most of the denominator. Estimate (6) gives 0.301 eV. It neglects the 1 beside $r$ and the growth of $n$ as compensation disappears.

**Dependence on light.** The threshold is $G^*=10^{-9}\times6.88\times10^{13}\times5\times10^{17}=3.4\times10^{22}$ cm$^{-3}$ s$^{-1}$. At $G=10^{22}$, equation (9) predicts $-0.0689\ln(1-0.29)=0.024$ eV; the full solution gives 0.023 eV. At $G=10^{24}$ the full rise is 0.46 eV. With $c_n$ ten times larger and $G=10^{23}$, the rise is again 0.024 eV: $G^*$ has grown tenfold, and (9) contains only $G/G^*$. Faster electron capture thus calls for stronger light. With $c_p$ ten times smaller instead, the rise is 0.24 eV.

## If charged defects also enter and leave

Let $D^-$ be annihilated at the rate $k_1$ per defect. If this returns an electron to the conduction band, the reverse process consumes one, and its rate is proportional to $n$. Dark balance fixes that rate as $k_1N_0^*n/n_1=k_1N_0^*x$. If annihilation instead consumes a hole, $k_1=hp$ with constant $h$, and creation releases a hole at a rate independent of $p$. Dark balance gives this rate as $hp_0N_0^*(n/n_1)_d=hp_1N_0^*=k_1N_0^*y$.

With $w=x$ or $w=y$, the steady total obeys
$$k_0(N_0^*-N_0)+k_1(N_0^*w-N_-)=0 .$$
When atomic flows are small beside the capture flows, $N_-=rN_0$ still holds, and
$$N=N_0^*(1+r)\frac{k_0+k_1w}{k_0+k_1r}. \tag{10}$$
The total of the theorem is recovered when $k_1|w-r|\ll k_0+k_1r$. In the electron channel $x$ here greatly exceeds $r$, so this means $k_1x\ll k_0$. That is severe, since $x=4.97\times10^{17}/7.38\times10^{13}\simeq6700$.

Holding the lit carrier densities fixed, $k_1/k_0=10^{-4}$ in the electron channel reduces the rise to 0.26 eV. If the carriers readjust, the surplus neutral defects lower the hole density and the rise is only 0.23 eV. For $k_1=k_0$, equation (10) becomes $N=N_0^*(1+x)$. At the fixed lit $n$ this would be a fall of 0.05 eV relative to the dark, but so many acceptors would violate (7). With nearly all defects charged and $p\ll N_D$, neutrality becomes $n(1+N_0^*/n_1)\simeq N_D$, which is the dark condition. Thus $n$ and $N$ return almost to their dark values, and the rise vanishes. The hole channel with $k_1=k_0$, again at the fixed lit densities, gives $N=N_0^*(1+y)$ and a rise of 0.31 eV. The benefit thus depends on the path taken by the atoms as well as on the occupation of the level.

## Time to reach the steady state

With neutral exchange alone, $\dot N=k_0(N_0^*-N_0)$. If capture is fast, $N_0=N/(1+r)$, and at fixed carrier densities $N$ relaxes at the rate $k_0/(1+r)$: the defect can leave only during the small fraction of time it spends neutral.

For a film of thickness $L$ with one sink face and one reflecting face, the slowest neutral diffusion mode is $\cos(\pi z/2L)$, which gives $k_0=\pi^2D/4L^2$. Take $L=300$ nm and $D=(\ell^2\nu/6)e^{-E_m/kT}$ with model values $\ell=0.4$ nm, $\nu=10^{13}$ s$^{-1}$ and $E_m=1.2$ eV. Then $k_0=0.20$ s$^{-1}$, and at the final lit carrier densities the relaxation time is $(1+r)/k_0=49.4/0.20\simeq250$ s. The last stage in the film is longer than this, because surplus neutral defects also lower the hole density and so raise $r$. Integrating the rate equations for a uniform film from the dark state, with an implicit Runge–Kutta method, gives $2.0\times10^{17}$ cm$^{-3}$ after 600 s and $7.0\times10^{16}$ cm$^{-3}$ after one hour. The early decay is slow because $r$ is then several hundred. The uniform model keeps only the slowest diffusion mode; in a film with resolved diffusion, defects near the sink leave sooner and the average density falls faster than these values suggest.

## The model beside a real film

The temperature, doping and host bands are in a plausible range for GaAs, but the defect energies and capture coefficients are chosen. The background lifetime is favourable: it corresponds to a surface recombination velocity $L/\tau=3000$ cm/s, far below the rough $10^5$ cm/s or more of a bare GaAs surface. At $10^5$ cm/s, $\tau=0.3$ ns. Equations (2), (7) and (8) then give approximately $p=3.1\times10^{13}$, $n=4.3\times10^{17}$ and $N=6.9\times10^{16}$ cm$^{-3}$, and the rise shrinks to $0.0689\ln(24.1/6.9)\simeq0.09$ eV. The example therefore needs a passivated surface that still exchanges atoms.

Flat bands are the other demanding assumption. A bending of 0.5 eV would deplete about 38 nm at this doping (dielectric constant 13), and at the surface it would shift the dark formation energy of $D^-$ by 0.5 eV, more than the effect of light. The result applies to the flat-band interior. Uniform carriers are reasonable there: a rough hole mobility of 100 cm$^2$/Vs gives a diffusion length of 2.6 µm for the background lifetime. Early in the anneal, recombination through the many defects shortens it to about 0.6 µm, nearly twice the film thickness. The mobility falls with temperature and may be lower at 800 K; at 40 cm$^2$/Vs the early length is 0.36 µm, only a little more than the thickness, and uniform carriers are then a rough approximation in the early stage.

Smaller corrections concern the bands. Lowering the gap by 0.05 eV changes the rise to 0.26 eV. Including electrons in the upper valleys, with rough mass 0.56 and offset 0.29 eV, gives 0.28 eV. At 800 K the gap of GaAs is nearer 1.17 eV and the offset nearer 0.255 eV; with both values the rise is 0.26 eV. Degeneracy shifts the electron Fermi level by 6 meV, and screening of the charged defect contributes about 6 meV.

Heating matters more. The film absorbs $GL\times2$ eV $=0.96$ W/cm$^2$ for 2 eV photons. If the heater were not turned down, and both faces radiated as black bodies, the temperature would rise, to first order in $P$, by $P/(8\sigma T^3)=41$ K, with $P$ the absorbed power per area and $\sigma$ the Stefan–Boltzmann constant. The full fourth-power balance gives 38.5 K. With the gap held fixed, this rise would make the lit defect density $2.9\times10^{16}$ cm$^{-3}$, about nine times its value at 800 K; the first-order 41 K would give $3.6\times10^{16}$ cm$^{-3}$. A comparison of dark and illuminated anneals must therefore hold the temperature of the film itself fixed.

Numerical values quoted here were computed with a short program.
